# Lloyd's formula for the integrated density of states

## Premises and result

A particle moves under $H=H_0+V$ with $H_0=-\nabla^2$. The units make $\hbar^2/2m_e=1$, and states are counted per spin. At a complex energy $z$ the wave number is $k=\sqrt z$ with $\operatorname{Im}k>0$, and a real energy $E$ stands for the limit $z=E+i0$. The $Y_L$ with $L=(l,m)$ are real spherical harmonics, $j_l$ and $y_l$ are the spherical Bessel and Neumann functions with $y_0(x)=-\cos x/x$, and $h_l=j_l+iy_l$.

The potential $V=\sum_nV_n$ is a finite sum over sites $\mathbf R_n$. Each $V_n$ multiplies the partial waves $l\le l_{\max}$ about $\mathbf R_n$ by a real, bounded function $v_n(r)$ and annihilates the higher ones. The function $v_n$ vanishes outside a sphere of radius $b_n$, and the spheres are disjoint. Sums over $l$ end at $l_{\max}$ unless another range is shown.

With the resolvents $g=(z-H_0)^{-1}$ and $\mathcal G=(z-H)^{-1}$, the local density of states is $\rho(\mathbf r,E)=-\pi^{-1}\operatorname{Im}\mathcal G(\mathbf r,\mathbf r;E)$. The change of the integrated density of states over all space is

$$\Delta N(E)=-\frac1\pi\operatorname{Im}\int_{-\infty}^{E}dE'\,\operatorname{Tr}\,[\mathcal G(E')-g(E')],\tag{1}$$

where the trace is taken before the limit to the real axis.

**Lloyd's formula** states that

$$\Delta N(E)=\frac1\pi\sum_{n,l}(2l+1)\,\delta_{nl}(E)-\frac1\pi\operatorname{Im}\ln\det(1-tG).\tag{2}$$

The matrices carry the indices $(n,L)$ with $l\le l_{\max}$. The single-site matrix $t$ is diagonal, with $t_{nl}=-k^{-1}e^{i\delta_{nl}}\sin\delta_{nl}$ for $E>0$, and $G$ is the matrix of structure constants defined in Problem 3. The logarithm vanishes at $z\to-\infty$ and is continued through the upper half-plane. For $E>0$ the phase shift $\delta_{nl}$ is followed continuously from zero as the potential is switched on. For $E<0$ it stands for $\pi$ times the number of bound levels that site $n$ alone has below $E$ in channel $l$.

For $E>0$ and $\sin\delta_{nl}\ne0$, the **compact form** is

$$\Delta N(E)=-\frac1\pi\operatorname{Im}\ln\det(t^{-1}-G)+\sum_{n,l}(2l+1)\left\lceil\frac{\delta_{nl}}{\pi}\right\rceil ,\tag{3}$$

where $\lceil x\rceil$ is the smallest integer not below $x$ and the branch is that of Problem 4. Under the same conditions, an **impurity** that replaces the host potential on site $0$ changes the count by

$$\Delta N_{\rm imp}=-\frac1\pi\operatorname{Im}\ln\det\!\left[1+\tau^{00}_{\rm host}\left(t_{\rm imp}^{-1}-t_{\rm host}^{-1}\right)\right]+\sum_l(2l+1)\left(\left\lceil\frac{\delta_l^{\rm imp}}{\pi}\right\rceil-\left\lceil\frac{\delta_l^{\rm host}}{\pi}\right\rceil\right).\tag{4}$$

Here $\tau^{00}_{\rm host}$ is the block on site $0$ of the host's matrix $\tau=(t^{-1}-G)^{-1}$, which is taken to exist.

Problems 1 to 5 prove these formulas. Problems 6 to 8 carry them to a crystal and to the Fermi level of a model of fcc Al.

## Problem 1. The count as the phase of a determinant

Show that

$$\Delta N(E)=-\frac1\pi\operatorname{Im}\ln D(E),\qquad D(z)=\det(1-gV),\tag{5}$$

with $\ln D\to0$ for $z\to-\infty$, and that a bound state raises $\Delta N$ by one.

**Solution.** The free resolvent has the kernel

$$g(\mathbf r,\mathbf r')=-\frac{e^{ik|\mathbf r-\mathbf r'|}}{4\pi|\mathbf r-\mathbf r'|}=\sum_{l=0}^{\infty}\sum_m g_l(r,r')\,Y_L(\hat{\mathbf r})Y_L(\hat{\mathbf r}'),\qquad g_l=-ik\,j_l(kr_<)\,h_l(kr_>),\tag{6}$$

where $r_<$ and $r_>$ are the smaller and the larger of $r$ and $r'$.

The operator $V$ acts within the space of functions that are confined to the spheres and have $l\le l_{\max}$ there, so the determinant may be taken on this space. At $z=-\kappa^2$ the operator $-g$ is positive. For $l=0$ one has $-r^2g_0(r,r)=(1-e^{-2\kappa r})/2\kappa$, and the centrifugal barrier lowers this quantity for $l>0$. Each of the finitely many channels $(n,L)$ therefore contributes at most $b_n/2\kappa$ to the trace of $-g$. Hence the Fredholm determinant $D$ exists and tends to $1$ as $z\to-\infty$.

In the upper half-plane $D$ is analytic. A zero there would give a solution of $\psi=gV\psi$, which is an eigenfunction of the self-adjoint $H$ with a non-real eigenvalue. There is thus no such zero, and $\ln D$ has a single branch that vanishes at $-\infty$.

Now use $dg/dz=-g^2$, the cyclic property of the trace, and the Dyson equation in the forms $\mathcal G=(1-gV)^{-1}g$ and $\mathcal G-g=gV\mathcal G$:

$$\frac{d\ln D}{dz}=\operatorname{Tr}\left[(1-gV)^{-1}g^2V\right]=\operatorname{Tr}\,[gV\mathcal G]=\operatorname{Tr}\,[\mathcal G-g].$$

Integration from $-\infty$ to $E$ just above the real axis turns (1) into (5).

At a nondegenerate bound level $E_b<0$ the trace has the pole $1/(z-E_b)$, so $D\propto z-E_b$ nearby. As $z$ passes above $E_b$ from left to right, the phase of this factor falls from $\pi$ to $0$, and $\Delta N$ rises by one.

## Problem 2. One site

Show that a single site gives the Friedel sum

$$\Delta N(E)=\frac1\pi\sum_l(2l+1)\,\delta_l(E).\tag{7}$$

**Solution.** Spherical symmetry splits the determinant into radial factors,

$$D=\prod_lf_l^{\,2l+1},\qquad f_l=\det(1-g_lv).$$

It remains to show that $\operatorname{Im}\ln f_l=-\delta_l$. Take $E>0$, replace $v$ by $\lambda v$ with $0\le\lambda\le1$, and compare the derivatives of both sides with respect to $\lambda$.

Let $u_l$ and $\bar u_l$ be the real radial solutions that outside the sphere equal

$$u_l=\cos\delta_l\,j_l-\sin\delta_l\,y_l,\qquad \bar u_l=\sin\delta_l\,j_l+\cos\delta_l\,y_l .$$

The phase shift is defined by the demand that $u_l$ be regular at the origin. The Wronskian is $r^2(u_l\bar u_l'-u_l'\bar u_l)=1/k$, as for $j_l$ and $y_l$, and $u_l+i\bar u_l=e^{i\delta_l}h_l$ is outgoing. The radial Green function of the site is therefore

$$\mathcal G_l(r,r')=-ik\,u_l(r_<)\,[u_l(r_>)+i\bar u_l(r_>)],$$

with $\operatorname{Im}\mathcal G_l(r,r)=-k\,u_l^2$. Since $\partial_\lambda\ln f_l=-\operatorname{Tr}[v\,\mathcal G_l]$,

$$\partial_\lambda\operatorname{Im}\ln f_l=k\int_0^b v\,u_l^2\,r^2dr .$$

For the phase shift, differentiate the radial equation with respect to $\lambda$ and write $\dot u_l=\partial_\lambda u_l$. Multiplying the new equation by $u_l$ and the original one by $\dot u_l$ and subtracting gives

$$\frac{d}{dr}\left[r^2(u_l\dot u_l'-u_l'\dot u_l)\right]=r^2v\,u_l^2 .$$

Outside the sphere $\dot u_l=-\bar u_l\,\partial_\lambda\delta_l$, so the bracket equals $-k^{-1}\partial_\lambda\delta_l$ there. It vanishes at the origin, and thus

$$\partial_\lambda\delta_l=-k\int_0^b v\,u_l^2\,r^2dr .\tag{8}$$

The two derivatives are opposite, and both $\ln f_l$ and $\delta_l$ vanish at $\lambda=0$. A zero of $f_l$ at $E>0$ would be a regular, purely outgoing solution, which flux conservation forbids. The logarithm is therefore continuous in $\lambda$ and stays on the branch of Problem 1, and $\operatorname{Im}\ln f_l=-\delta_l$ follows.

For $E<0$ the factor $f_l$ is real, and by Problem 1 its phase falls by $\pi$ at each bound level of the channel. This agrees with the meaning given to $\delta_l$ at negative energy, so (7) holds there too.

## Problem 3. Many sites

Let $D_n$ be the determinant of site $n$ alone. Show that

$$D=\det(1-tG)\prod_nD_n ,\tag{9}$$

deduce (2), and evaluate it for two equal sites with $l_{\max}=0$.

**Solution.** Write $J_L(\mathbf r)=j_l(kr)Y_L(\hat{\mathbf r})$ and $\mathbf R_{nn'}=\mathbf R_n-\mathbf R_{n'}$. For points in two different spheres $r+r'<R_{nn'}$, which is the condition of the addition theorem for spherical waves:

$$g(\mathbf R_n+\mathbf r,\mathbf R_{n'}+\mathbf r')=\sum_{L,L'}J_L(\mathbf r)\,G^{nn'}_{LL'}\,J_{L'}(\mathbf r'),$$

$$G^{nn'}_{LL'}=-4\pi ik\sum_{L''}i^{\,l-l'+l''}\,C_{LL'L''}\,h_{l''}(kR_{nn'})\,Y_{L''}(\hat{\mathbf R}_{nn'}).\tag{10}$$

The Gaunt coefficient $C_{LL'L''}$ is the integral of $Y_LY_{L'}Y_{L''}$ over directions, and $l''$ runs from $|l-l'|$ to $l+l'$. The expansion contains all $l$ and $l'$, of which those up to $l_{\max}$ act in the space of Problem 1. The blocks with $n=n'$ are defined to be zero.

On that space split $g=g_d+g_o$, where $g_d$ connects each sphere with itself and $g_o$ connects different spheres. The operator $T=V(1-g_dV)^{-1}$ is block diagonal, and multiplying out confirms that

$$1-gV=(1-g_oT)(1-g_dV).$$

The determinant of the second factor is $\prod_nD_n$.

The addition theorem reads $g_o=JGJ^{\mathsf T}$. Here $J$ turns a vector of coefficients into a combination of the $J_L$ in the spheres, and $J^{\mathsf T}$ integrates a function against the $J_L$ without complex conjugation. Sylvester's identity $\det(1-AB)=\det(1-BA)$ reduces the determinant of the first factor to a finite one:

$$\det(1-JGJ^{\mathsf T}T)=\det(1-tG),\qquad t=J^{\mathsf T}TJ .$$

This proves (9) and defines $t$ at any $z$.

By spherical symmetry $t$ is diagonal, with the entries

$$t_l=\int_0^bj_l(kr)\,v(r)\,\phi_l(r)\,r^2dr,\qquad \phi_l=(1-g_lv)^{-1}j_l .$$

By (6), $\phi_l=j_l-ikt_lh_l$ outside the sphere. For $E>0$ the regular solution with the same incoming wave is $e^{i\delta_l}u_l=j_l+ie^{i\delta_l}\sin\delta_l\,h_l$. Comparison gives $t_l=-k^{-1}e^{i\delta_l}\sin\delta_l$. Inserting (9) into (5) and using (7) for each $D_n$ yields Lloyd's formula (2).

For two equal sites at a distance $d$ with $l_{\max}=0$, equation (10) gives $G^{12}=G^{21}=-e^{ikd}/d$. With $\delta=\delta_0$ and $E>0$,

$$\Delta N=\frac{2\delta}{\pi}-\frac1\pi\operatorname{Im}\ln\left[1-\frac{\sin^2\delta}{(kd)^2}\,e^{2i(\delta+kd)}\right].\tag{11}$$

If $kd>1$, the bracket has a positive real part at every strength of the potential, and the logarithm takes its principal value.

## Problem 4. The compact form and its branch terms

Derive (3), and show that its integer term cannot be dropped.

**Solution.** For $E>0$ and $\sin\delta\neq0$, each channel has

$$t^{-1}=-k\cot\delta+ik .$$

This number lies in the upper half-plane, so its principal argument $\operatorname{Arg}t^{-1}$ is between $0$ and $\pi$. Write $\delta=p\pi+\delta'$ with an integer $p$ and $0<\delta'<\pi$. Then $t^{-1}=(k/\sin\delta')\,e^{i(\pi-\delta')}$ and $p+1=\lceil\delta/\pi\rceil$, so that

$$\frac\delta\pi=\left\lceil\frac\delta\pi\right\rceil-\frac1\pi\operatorname{Arg}t^{-1}.\tag{12}$$

Because $t^{-1}-G=t^{-1}(1-tG)$, a branch of the logarithm is fixed by

$$\operatorname{Im}\ln\det(t^{-1}-G)=\sum_{n,l}(2l+1)\operatorname{Arg}t_{nl}^{-1}+\operatorname{Im}\ln\det(1-tG).$$

Substituting (12) into (2) gives (3).

Suppose that a phase shift rises through a multiple of $\pi$ as the energy changes. Then $t_{nl}$ passes through zero, and (2) is continuous. But $\operatorname{Arg}t_{nl}^{-1}$ jumps from $0$ to $\pi$, so the first term of (3) drops by $2l+1$. The integer term rises by $2l+1$ at the same energy and restores continuity. The expression $-\pi^{-1}\operatorname{Im}\ln\det(t^{-1}-G)$ alone thus equals $\Delta N$ modulo an integer that depends on the single-site phase shifts.

For the pair of Problem 3, the eigenvalues of $t^{-1}-G$ are $t^{-1}\pm e^{ikd}/d$. Their imaginary parts $k[1\pm j_0(kd)]$ are positive and remain so when $G$ is scaled down to zero, so for $kd>1$ the principal arguments give the branch just fixed:

$$\Delta N=2\left\lceil\frac\delta\pi\right\rceil-\frac1\pi\sum_\pm\operatorname{Arg}\left(-k\cot\delta+ik\pm\frac{e^{ikd}}{d}\right).$$

This equals (11). As $\delta\to0^+$ the second term tends to $-2$, and the integer term brings the total to zero.

## Problem 5. An impurity in a host

The potential on site $0$ of a host is replaced by another one that satisfies the premises. Prove (4). Show also that, at positive and negative energies and without integer terms,

$$\Delta N_{\rm imp}=\frac1\pi\sum_l(2l+1)\left(\delta_l^{\rm imp}-\delta_l^{\rm host}\right)-\frac1\pi\operatorname{Im}\ln\det\left[1-(t_{\rm imp}-t_{\rm host})\,\tilde G^{00}\right],\tag{13}$$

where $\tilde G=G(1-tG)^{-1}$ belongs to the host.

**Solution.** The quantity $\Delta N_{\rm imp}$ is the difference between the values of $\Delta N$ with and without the impurity. The structure constants depend on the positions and the energy, so the two systems share them.

Let $M=t^{-1}-G$ be the host's matrix. With the impurity it becomes $M+\Lambda$, where $\Lambda$ equals $t_{\rm imp}^{-1}-t_{\rm host}^{-1}$ on site $0$ and vanishes elsewhere. Hence

$$\frac{\det(M+\Lambda)}{\det M}=\det(1+\tau\Lambda).$$

The columns of $\tau\Lambda$ that belong to other sites are zero. The matrix $1+\tau\Lambda$ is therefore block triangular, and its determinant is that of its block on site $0$, of order $(l_{\max}+1)^2$. Subtract (3) for the host from (3) for the impurity system. The integer terms of the other sites cancel, and (4) remains, with the logarithm understood as the difference of the two logarithms of Problem 4.

For (13), let $\Delta t$ equal $t_{\rm imp}-t_{\rm host}$ on site $0$ and vanish elsewhere. Then

$$1-(t+\Delta t)G=(1-\Delta t\,\tilde G)(1-tG).$$

The rows of $\Delta t\,\tilde G$ that belong to other sites are zero, so the determinant of the first factor again reduces to site $0$. Subtracting the two versions of (2) gives (13), with the logarithm continued from $z\to-\infty$. No inverse of $t_{\rm imp}$ occurs in (13), so it covers a vacancy, for which $t_{\rm imp}=0$ and $\delta_l^{\rm imp}=0$.

## Problem 6. A crystal

The same potential $v$ occupies every site of a Bravais lattice with cell volume $\Omega$. Show that for $E>0$ the number of states per cell below $E$ is

$$N(E)=\frac{\Omega k^3}{6\pi^2}+\frac1\pi\sum_l(2l+1)\,\delta_l-\frac1\pi\operatorname{Im}\big\langle\ln\det[1-t\,G(\mathbf q)]\big\rangle_{\rm BZ},\tag{14}$$

where the brackets denote the average over the Brillouin zone and $G(\mathbf q)=\sum_{n\ne0}G^{n0}e^{-i\mathbf q\cdot\mathbf R_{n0}}$. Show that to first order in $v$

$$N(E)=\frac{\Omega k^3}{6\pi^2}+\frac1\pi\sum_l(2l+1)\,\delta_l^{(1)},\qquad \delta_l^{(1)}=-k\int_0^bv\,j_l^2(kr)\,r^2dr .\tag{15}$$

**Solution.** Apply (2) to a finite block of the lattice at $\operatorname{Im}z>0$, divide by the number of sites, enlarge the block, and then go to the real axis. At $\operatorname{Im}z>0$ the structure constants (10) decay exponentially with distance. The sum $G(\mathbf q)$ therefore converges absolutely, and the share of the surface sites vanishes in the limit.

In the infinite lattice $G^{nn'}$ depends on $\mathbf R_{nn'}$. A lattice Fourier transform splits $1-tG$ into the blocks $1-tG(\mathbf q)$, and the logarithm of the determinant per site becomes their zone average.

By (6) the free local density of states is $k/4\pi^2$. Its integral over one cell and over energy, with $dE=2k\,dk$, is $N_0=\Omega k^3/6\pi^2$. Adding $N_0$ to the change per site gives (14). The trace per site in (1) is the integral over one cell. Thus (14) equals the integral of $\rho(\mathbf r,E')$ over the cell and over $E'<E$, with all partial waves of $\rho$ included.

For (15), expand in powers of $v$ at $\operatorname{Im}z>0$:

$$-\ln\det[1-tG(\mathbf q)]=\operatorname{Tr}[tG(\mathbf q)]+\tfrac12\operatorname{Tr}[tG(\mathbf q)\,tG(\mathbf q)]+\dots$$

The zone average of $G(\mathbf q)$ is the on-site block $G^{00}=0$, so the first term drops out. Since $t$ begins at first order in $v$, the determinant contributes from second order on. The first-order phase shift is (8) at $\lambda=0$, where $u_l=j_l$, and (15) follows.

## Problem 7. Direct integration of the local density of states

Expand $\mathcal G$ about a lattice site in the products $Y_L(\hat{\mathbf r})Y_{L'}(\hat{\mathbf r}')$, with coefficients $\mathcal G_{LL'}(r,r')$. Define the direct count by integrating the local density of states over the sphere of radius $S$ with $4\pi S^3/3=\Omega$ and keeping the terms $l\le l_{\max}$:

$$N_{\rm dir}(E)=-\frac1\pi\operatorname{Im}\int_{-\infty}^EdE'\sum_{l,m}\int_0^S\mathcal G_{LL}(r,r;E')\,r^2dr .$$

Define also the weight of the retained partial waves,

$$w(x)=\frac3{x^3}\sum_l(2l+1)\int_0^xj_l^2(s)\,s^2ds .\tag{16}$$

Show that $0<w<1$, and that at order zero in $v$

$$N_{\rm dir}=\frac2{3\pi}\int_0^{kS}x^2w(x)\,dx<N_0 .\tag{17}$$

For $l_{\max}=2$, with $\operatorname{Si}$ the sine integral and $x=kS$ in (19), obtain

$$w(x)=\frac9{2x^2}\left[3-j_0(2x)-2j_0^2(x)-10j_1^2(x)\right],\tag{18}$$

$$N_{\rm dir}=\frac1\pi\left[9x-\frac{35}2\operatorname{Si}(2x)+26\,x\,j_0^2(x)+10\,x\,j_1^2(x)\right].\tag{19}$$

**Solution.** The sum rule $\sum_{l=0}^\infty(2l+1)j_l^2=1$ gives $w\to1$ as $l_{\max}\to\infty$. Every term of (16) is positive for $x>0$, so $0<w<1$ at finite $l_{\max}$.

At $v=0$, equation (6) gives $\operatorname{Im}\mathcal G_{LL}(r,r)=-k\,j_l^2(kr)$ for positive energies and zero for negative ones. Therefore

$$N_{\rm dir}=\frac2\pi\int_0^kk'^2dk'\sum_l(2l+1)\int_0^Sj_l^2(k'r)\,r^2dr .$$

The sum over $l$ equals $S^3w(k'S)/3$, and the substitution $x=k'S$ gives the integral in (17). With $w=1$ that integral would give $2(kS)^3/9\pi$, which is $N_0$. The inequality follows from $w<1$, and the deficit is the weight of the waves with $l>l_{\max}$ in the sphere.

Lommel's integral reads

$$\int_0^xj_l^2(s)\,s^2ds=\frac{x^3}2B_l(x),\qquad B_l=j_l^2-j_{l-1}j_{l+1},$$

with $j_{-1}(x)=\cos x/x$. Inserting the trigonometric forms of the Bessel functions gives

$$x^2B_0=1-j_0(2x),\qquad x^2B_1=1+j_0(2x)-2j_0^2(x),\qquad x^2B_2=1-j_0(2x)-6j_1^2(x).$$

Then $w=\tfrac32(B_0+3B_1+5B_2)$ is (18).

Three integrals, each confirmed by differentiation, complete the calculation:

$$\int_0^xj_0(2s)\,ds=\tfrac12\operatorname{Si}(2x),\qquad\int_0^xj_0^2(s)\,ds=\operatorname{Si}(2x)-xj_0^2(x),$$

$$\int_0^xj_1^2(s)\,ds=\tfrac13\left[\operatorname{Si}(2x)-2xj_0^2(x)-xj_1^2(x)\right].$$

With them, (17) and (18) give (19).

## Problem 8. The Fermi level of a model of fcc Al

Model fcc Al by independent electrons at zero temperature in a lattice of square wells, $v=V_0$ for $r<b$. The assumed parameters are a cubic lattice constant $a=$ 4.0 Å, a valence of $Z=$ 3 electrons per cell, a well radius $b=$ 1.4 Å and a depth $-V_0=$ 1.0 eV. Energies are measured from the potential between the wells, and all results are those of the model.

(a) Find the Fermi level from Lloyd's formula with $l_{\max}=2$, to first order in $V_0$.

(b) Check it against the first-order shift of the energy levels.

(c) Find the Fermi level from the direct count with $l_{\max}=2$ at order zero in $V_0$. Compare the errors that the cut at $l_{\max}=2$ causes in the two methods, each at its lowest order.

**Solution.** The cell volume is $\Omega=a^3/4$, which gives $S=$ 1.563 Å. Nearest neighbours lie $a/\sqrt2=$ 2.83 Å apart. This exceeds $2b$, so the spheres are disjoint.

The two spin directions make the Fermi condition $2N(E_F)=Z$. At $V_0=0$, equation (14) reduces to $N_0$, and the condition gives

$$x_0=k_FS=\left(\frac{9\pi Z}4\right)^{1/3}.$$

Thus $x_0=$ 2.768 and $k_F=$ 1.771 Å$^{-1}$. In ordinary units the Fermi level is $E_F^0=\hbar^2k_F^2/2m_e=$ 11.946 eV.

**(a)** For a square well, (15) and Lommel's integral give

$$\delta_l^{(1)}=-\tfrac12\,kb^3V_0\,B_l(kb),\qquad\frac1\pi\sum_l(2l+1)\,\delta_l^{(1)}=-\frac{kb^3V_0}{3\pi}\,w(kb).$$

In ordinary units $V_0$ is replaced here by $2m_eV_0/\hbar^2$. At $k_Fb=$ 2.479, the phase shifts for $l=0,1,2$ are 0.124, 0.0707 and 0.0152 rad, and (18) gives $w=$ 0.9696. The wells add 0.131 states per cell and spin below $E_F^0$.

The Fermi level moves so as to cancel this gain. To first order its shift is minus the gain divided by the slope $dN_0/dE=\Omega k_F/4\pi^2=3Z/4E_F^0$, which is 0.188 states per eV, cell and spin. Hence

$$E_F=E_F^0+\eta\,V_0\,w(k_Fb),\qquad\eta=\frac{4\pi b^3}{3\Omega}.\tag{20}$$

The wells fill the fraction $\eta=$ 0.7184 of space, and the Fermi level is $E_F=$ 11.249 eV.

For $l_{\max}\to\infty$ the weight tends to $1$ and the shift becomes the mean potential $\eta V_0$, which gives 11.227 eV. At first order the cut therefore raises the Fermi level by

$$-\eta V_0\,[1-w(k_Fb)],\tag{21}$$

which is 0.0218 eV.

**(b)** A plane wave with wave vector $\mathbf K$, normalised to one per cell, has the weight $4\pi(2l+1)j_l^2(Kr)\,r^2dr/\Omega$ in channel $l$ of a shell about a site. Its first-order energy shift is

$$\langle\mathbf K|V|\mathbf K\rangle=\frac{4\pi V_0}{\Omega}\sum_l(2l+1)\int_0^bj_l^2(Kr)\,r^2dr=\eta\,V_0\,w(Kb).$$

The wave vectors on Bragg planes, where degenerate states mix, form a set of measure zero. The shift is independent of the direction of $\mathbf K$, so the Fermi sphere keeps its radius at this order and its energy moves by $\eta V_0w(k_Fb)$. This reproduces (20).

**(c)** At $x=x_0$, equation (19) gives $2N_{\rm dir}=$ 2.941 electrons per cell, so the direct count misses 0.0586 electrons. Since $N_{\rm dir}$ increases with $x$, the condition $2N_{\rm dir}=Z$ has a single root $x_1$, and it lies above $x_0$. Solving (19) gives $x_1=$ 2.787, and

$$E_F^{\rm dir}=E_F^0\left(\frac{x_1}{x_0}\right)^2 .\tag{22}$$

The direct Fermi level is too high by 1.37 percent of $E_F^0$. This fraction is fixed by $Z$ and $l_{\max}$, because the lattice constant enters neither $x_0$ nor $x_1$.

| Quantity for $l_{\max}=2$ | Lloyd's formula | Direct integration |
|---|---|---|
| Electrons per cell below $E_F^0$ at $V_0=0$ | 3.000 | 2.941 |
| Fermi level at $V_0=0$ (eV) | 11.946 | 12.109 |
| Lowest order in $V_0$ of the error from the cut | first | zero |
| Error of the Fermi level at that order (eV) | 0.0218 | 0.164 |

At the assumed depth, the lowest-order error of the direct integration is 7.5 times that of Lloyd's formula. In (14) the cut removes the scattering of the waves with $l>2$, while the free term $N_0$ still counts them, so the error (21) vanishes with $V_0$. In (17) the cut removes these waves from the count itself, so the displacement (22) persists at $V_0=0$.